# Why a space-charge-neutralized ion beam can still charge a wafer

**The argument under comment**

The author considers an implanter whose ion beam is flooded with electrons and reasons as follows. The ion and electron densities in the beam are equal. The beam therefore carries no net charge. A stream without net charge delivers none, so an insulated film on the wafer cannot charge.

The first two statements can stand. The third does not follow from them. A density counts particles per volume; charging is set by how many cross a surface per time. I first separate what neutrality does from what it leaves open, then calculate the surface voltage for a definite implant.

**What neutrality does achieve**

Take singly charged ions of density $n$ and speed $v_b$ in a round, uniform beam of radius $R$. Without electrons the charge density is $en$, with $e>0$. Gauss's law on a cylinder of radius $\rho<R$ gives $E_\rho=en\rho/(2\varepsilon_0)$. Integrating from the centre to the edge, and using $I=env_b\pi R^2$,

$$
\Delta\phi=\frac{enR^2}{4\varepsilon_0}=\frac{I}{4\pi\varepsilon_0v_b}.
$$

My example is a 30 keV arsenic beam of 10 mA spread over 50 cm². Its speed, from $v_b=\sqrt{2eE_b/M}$ with $E_b$ in eV and ion mass $M$, is 278 km/s. The bare beam would have $\Delta\phi=323$ V, which would drive it apart. Electrons of equal density remove this field, so the author is right that neutralization matters for transport.

Charge conservation, however, reads

$$
\frac{\partial\varrho}{\partial t}+\nabla\cdot\mathbf J=0 .
$$

If the charge density $\varrho$ stays zero, then $\nabla\cdot\mathbf J=0$. A uniform, nonzero $\mathbf J$ satisfies this. Where that current meets an insulated film it has no conducting path onward. A thin box enclosing the film then gives

$$
\frac{d\sigma}{dt}=J,
$$

where $\sigma$ is the film's charge per area and $J$ is the current density into it, positive for arriving positive charge. The circuit closes through the substrate lead, which carries the charging current of the film's capacitance, and through the electron source and chamber walls.

**The two currents at equal density**

Let the beam strike the surface at normal incidence, so that its current density is $j_b=env_b$. Let the electrons, also of density $n$, be isotropic and Maxwellian in the undisturbed beam plasma, and let the flood source replace those that are lost. I write the electron temperature $T$ in eV, so the thermal energy is $eT$ in joules when $e$ is in coulombs. With $s=\sqrt{eT/m}$ and electron mass $m$, the flux toward the wall is

$$
\Gamma_e=n\int_0^\infty v\,\frac{e^{-v^2/(2s^2)}}{\sqrt{2\pi}\,s}\,dv
=\frac{ns}{\sqrt{2\pi}}=\frac{n\bar v}{4},
\qquad
\bar v=\sqrt{\frac{8eT}{\pi m}} .
$$

The last form follows from $\bar v=s\sqrt{8/\pi}$. The electron current density has magnitude $j_{e0}=en\bar v/4$.

Each arriving ion also ejects $\gamma$ secondary electrons on average. An electron that leaves adds $+e$ to the film. For a surface at plasma potential, from which all secondaries escape,

$$
J=(1+\gamma)j_b-j_{e0}
=en\left[(1+\gamma)v_b-\frac{\bar v}{4}\right].
$$

The common density factors out, and its equality has said nothing about the bracket. Setting the bracket to zero gives $\bar v^2=16(1+\gamma)^2v_b^2$, or

$$
\frac{8eT}{\pi m}=16(1+\gamma)^2\frac{2eE_b}{M}
\quad\Longrightarrow\quad
T^*=4\pi(1+\gamma)^2\frac mM E_b .
$$

Colder electrons leave a positive initial current, hotter ones a negative one.

I choose $\gamma=0.3$, which gives $T^*=4.7$ eV. Now hold the beam, its density and $\gamma$ fixed, and change the electron temperature alone. The beam current density is 0.200 mA/cm² and both densities are $4.49\times10^7$ cm⁻³.

- At $T=0.3$ eV, $\bar v=367$ km/s and $j_{e0}/j_b=0.330$. Then $J=(1.3-0.330)\times0.200=+0.194$ mA/cm².
- At $T=10$ eV, $\bar v=2116$ km/s and $j_{e0}/j_b=1.903$. Then $J=(1.3-1.903)\times0.200=-0.121$ mA/cm².

Two equally neutral beams thus charge the same film with opposite signs.

**Hot electrons: the voltage that restores balance**

The author could reply that an insulated surface must eventually receive no net current. Without leakage that is true of a steady state, but the surface reaches it by charging.

Let $V$ be the film potential minus the plasma potential. When $V<0$, an electron arrives only if its normal speed exceeds $v_c=\sqrt{2e|V|/m}$. Raising the lower limit of the flux integral to $v_c$ multiplies it by $\exp[-v_c^2/(2s^2)]=\exp(V/T)$, so

$$
J(V)=J_+-j_{e0}e^{V/T},\qquad J_+=(1+\gamma)j_b .
$$

The secondaries are pushed away from a negative film and all escape. The ions hardly notice the few volts: their fractional speed change is $|V|/(2E_b)$, about $6\times10^{-5}$ here. With $r=j_{e0}/J_+>1$, zero current requires $e^{V/T}=1/r$, hence

$$
V_f=-T\ln r .
$$

Let the film be wide polysilicon, thick enough to stop the ions, on 10 nm of SiO₂ with relative permittivity 3.9. The capacitance per area is $C=3.9\,\varepsilon_0/(10\ \mathrm{nm})=0.345$ µF/cm². I hold the substrate at plasma potential, so $V$ is also the voltage across the oxide, with band bending in the silicon left aside for now. The capacitance of the plasma sheath is neglected. For the hot electrons, whose Debye length is 3.5 mm, it is smaller than $C$ by roughly $10\ \mathrm{nm}/(3.9\times3.5\ \mathrm{mm})\approx7\times10^{-7}$.

The charging equation is $C\,dV/dt=J_+-j_{e0}e^{V/T}$. Put $y=e^{-V/T}$ and $\tau=CT/J_+$. Then

$$
\frac{dy}{dt}=-\frac yT\frac{dV}{dt}
=-\frac{y}{CT}\left(J_+-\frac{j_{e0}}y\right)
=\frac{r-y}{\tau}.
$$

An initially uncharged film has $y(0)=1$, so $y=r+(1-r)e^{-t/\tau}$ and

$$
V(t)=-T\ln\!\left[r+(1-r)e^{-t/\tau}\right].
$$

For the 10 eV case, $r=1.903/1.3=1.464$. The time constant is $0.345\times10/0.260=13.3$ ms, since µF·V/mA is ms. After one time constant $V=-2.6$ V, and finally $V_f=-10\ln1.464=-3.8$ V. The oxide field has magnitude 3.8 MV/cm.

The stored charge is $CV_f=-1.3$ µC/cm². A dose of $10^{15}$ cm⁻² delivers 160 µC/cm² of ion charge in 0.80 s of continuous exposure. An accumulated imbalance of less than one percent of the implanted charge is enough to produce this field.

The reference potential matters. If the plasma lies $\phi_p$ above the substrate, the oxide voltage is $V_{ox}=\phi_p+V$. With $\phi_p=+3.8$ V, an uncharged film already sits at $V_f$ and stays uncharged. A floating potential alone does not determine oxide stress; its difference from the substrate potential does.

**Cold electrons: no balance in the planar model**

When $V>0$, electrons are attracted, but a wide plane cannot collect more than the flux supplied to it, taken here as $n\bar v/4$. Secondaries now have to climb out. If their emitted flux is Maxwellian with temperature $T_s$, the same truncated integral gives an escape probability $e^{-V/T_s}$. Thus

$$
J(V)=a+b\,e^{-V/T_s},\qquad a=j_b-j_{e0},\quad b=\gamma j_b .
$$

There are three regimes. If $j_{e0}>(1+\gamma)j_b$, the film goes negative, as above. If $j_b<j_{e0}<(1+\gamma)j_b$, returning secondaries stop the charging at $V=T_s\ln[b/(j_{e0}-j_b)]$. If $j_{e0}<j_b$, then $a>0$ and no positive voltage gives zero current. The boundary between the last two is $T^*/(1+\gamma)^2=4.665/1.69=2.8$ eV, so 0.3 eV lies in the third regime.

To find the charging time, separate variables and use

$$
\frac1{a+be^{-V/T_s}}=\frac1a\left[1-\frac{be^{-V/T_s}}{a+be^{-V/T_s}}\right].
$$

The second term in the bracket, with its minus sign, is $T_s$ times the derivative of $\ln(a+be^{-V/T_s})$. Integration from zero gives

$$
t(V)=C\left[\frac Va+\frac{T_s}{a}
\ln\frac{a+be^{-V/T_s}}{a+b}\right].
$$

With $T_s=2$ eV, $a=0.134$ and $b=0.060$ mA/cm², the time to reach 8 V, or 8 MV/cm, is $0.345\times(59.7-5.4)=18.7$ ms.

This calculation holds the plasma potential fixed, which is doubtful here. The 30 keV ions are not repelled by 8 V and keep their density, while the attracted electrons speed up and thin out. The resulting positive space charge does not by itself support a potential rising toward the film. Returned secondaries supply some negative charge, but I have not shown that they supply enough. The plasma potential may instead rise with the film.

The conclusion survives that change if $n$, $T$ and the planar flux limit are kept. At any $V$, of either sign, $J$ lies between $a$ and $(1+\gamma)j_b$, and $J$ is what charges the film. The charge needed for 8 V is $0.345\times8=2.76$ µC/cm², so the time lies between $2.76/0.260=10.6$ ms and $2.76/0.134=20.6$ ms.

**What stops the positive charging**

If the silicon beneath can supply electrons, as n-type silicon does, the oxide itself begins to conduct. Electrons tunnel from the substrate through a triangular barrier of height $\Phi$ in a field $F$. Let $W$ be the depth below the Fermi level of an electron's energy without its kinetic energy along the interface. I neglect the change in that kinetic energy caused by the different mass in the oxide. The semiclassical transmission is then

$$
D(W)=\exp\!\left[-\frac{4\sqrt{2m_{ox}}\,(\Phi+W)^{3/2}}{3\hbar eF}\right],
$$

which is $\exp(-2\int\kappa\,dx)$ with $\kappa=\sqrt{2m_{ox}(\Phi+W-eFx)}/\hbar$ integrated to the point where it vanishes. At zero temperature the occupied states at a given $W$ have transverse kinetic energies from 0 to $W$. With the free mass $m$ in the emitter, there are $mW/(\pi\hbar^2)$ of them per area, counting spin. Each carries a current $e\,D(W)\,dW/(2\pi\hbar)$ in the interval $dW$, so

$$
j_t=\frac{em}{2\pi^2\hbar^3}\int_0^\infty W\,D(W)\,dW .
$$

To first order in $W$ in the exponent, $D(W)=D(0)e^{-W/d}$ with $d=\hbar eF/(2\sqrt{2m_{ox}\Phi})$. The integral is then $d^2D(0)$, and

$$
j_t=\frac{e^3m\,F^2}{16\pi^2\hbar\,m_{ox}\Phi}\,
\exp\!\left[-\frac{4\sqrt{2m_{ox}}\,\Phi^{3/2}}{3\hbar eF}\right].
$$

I take $\Phi=3.1$ eV and $m_{ox}=0.42\,m$ as model values. At 8 MV/cm, $j_t$ is about 3% of the beam current. Solving $j_t=J$ numerically gives a clamp near 8.9 MV/cm; an emitter at 300 K raises $j_t$ by about 20% and lowers this to about 8.8 MV/cm. Conserving momentum along the interface, with the oxide mass the same in all directions, would multiply $j_t$ by about $m_{ox}/m=0.42$ and raise the clamp to about 9.1 MV/cm. For the rest of the dose the excess charge passes through the oxide, about 105 µC/cm² in the fixed-potential model. The voltage has stopped rising, but the stress continues. Whether the oxide survives is a question of wear and defects that this model does not answer.

**How far the numbers can be trusted**

The hot result is sensitive to where neutrality is imposed. I imposed it in the undisturbed plasma, but electrons absorbed by the wall do not come back, so the density at the sheath edge is lower. Let $n_M$ be the density of the full Maxwellian that feeds the wall, and let $\eta=-V/T$. The incoming half contributes $n_M/2$ and the reflected part $(n_M/2)\operatorname{erf}\sqrt\eta$. Secondaries contribute their flux divided by their speed after crossing the sheath. Neutrality at the edge then reads

$$
n=\frac{n_M}{2}\left(1+\operatorname{erf}\sqrt\eta\right)
+\gamma nv_b\int_0^\infty\frac{e^{-x}\,dx}{\sqrt{2e(T_sx+T\eta)/m}},
$$

where $x$ is the normal emission energy divided by $T_s$. Solving this numerically together with $n_M\bar v e^{-\eta}/4=(1+\gamma)nv_b$ moves the floating voltage from $-3.8$ to $-5.0$ V. Electron reflection acts the other way: if the film reflects 20% of arriving electrons, the original model gives $-10\ln(0.8\times1.464)=-1.6$ V. In that model the sign would reverse at a reflected fraction of $1-1/1.464=0.32$. The secondary yield, which I chose rather than measured, can reverse the sign as well: this happens once $\gamma$ exceeds $1.903-1=0.90$, and with secondaries emitted at $T_s=2$ eV, $\gamma=2$ gives $2\ln(2/0.903)=+1.6$ V. The hot voltage is therefore an estimate of a few volts, and it is negative only for a low yield and weak reflection.

In the cold case the question is whether more electrons could arrive. If they reached the wall at the full density $n$ with drift speed $\sqrt{eT/m}$, their flux would be 0.83 of the ion flux. Slow ions from charge exchange also raise the electron density needed for neutrality. Balancing their production in the beam against radial loss at speed $c_s=\sqrt{eT/M_g}$ gives

$$
\frac{n_{slow}}n=\frac{n_g\,\sigma_{cx}\,v_bR}{2c_s}.
$$

For gas at $10^{-5}$ Torr and 300 K, with $M_g=28$ u, $\sigma_{cx}=10^{-15}$ cm² and $R=4.0$ cm, this is 0.18. The two effects together give a flux ratio of 0.97, just short of balance with every secondary returned.

But $c_s$ is too fast a loss speed here. Let $x=n_{slow}/n$. The fast ions hardly respond, so a relative change in the slow-ion density changes the electron density, and with it the restoring field, by only the fraction $x/(1+x)$. The sound speed is therefore $c_s\sqrt{x/(1+x)}$. The balance becomes $x\sqrt{x/(1+x)}=0.176$, which gives $x=0.35$ and a flux ratio of 1.11. Returning secondaries would then stop the charging at about $2\ln(0.3/0.11)=2.0$ V. This figure is rough. It takes the slow ions as cold; an isothermal ion pressure at 300 K adds $0.026/0.3=0.086$ under the root and gives $x=0.31$ and 2.6 V. It also uses the density at the beam edge, where the outflow is sonic. On the axis the slow-ion density is about twice as large, and the film there would stay near zero. The estimate is thus zero to a few volts. The climb to 8 V is thus a result of the planar flux limit, not a prediction for a beam at this gas pressure.

**Beside a real implant**

Tens of keV, milliamperes and $10^{15}$ cm⁻² are rough values for a high-current arsenic implant. The 10 eV electrons are deliberately hot, 0.3 eV is deliberately cold, and 10 nm is thick for a modern logic gate oxide. Real wafers are usually scanned, so exposure comes in passes. Band bending in silicon doped to $10^{17}$ cm⁻³ takes about 0.8 V at the onset of inversion, from $(2k_BT_{Si}/e)\ln(N/n_i)$ with $T_{Si}=300$ K and $n_i=10^{10}$ cm⁻³. It can take much more if the film charges faster than an inversion layer forms. In p-type silicon of this doping, with permittivity $\varepsilon_s=11.7\,\varepsilon_0$, balancing the film charge $Q=2.76$ µC/cm² by depletion alone would need $Q^2/(2\varepsilon_s eN)\approx230$ V, and the silicon would break down well before that. The tunnelling clamp therefore assumes a substrate that supplies electrons readily. The hot case has the mirror limit. On n-type silicon of this doping a negative film depletes the surface, so the 3.8 V is shared: with flat bands at zero voltage, the oxide carries about 3.0 V once an inversion layer has formed and only about 0.9 V in deep depletion.

The assumption that a patterned device most clearly breaks is the wide film. The cold Debye length is 0.6 mm, and a gate pad can be much smaller. A small positive collector draws in electrons that would otherwise miss it. For a small sphere, conservation of energy and angular momentum enlarges the capture area by $1+V/\varepsilon$ for an electron of energy $\varepsilon$ in eV. The average over the Maxwellian flux, weighted by $\varepsilon e^{-\varepsilon/T}$, is $1+V/T$. Applied to an isolated pad as a rough guide, balance needs this factor to lie between $1/0.330=3.0$ and $1.3/0.330=3.9$, depending on how many secondaries escape. That gives $V$ between 0.6 and 0.9 V. A flat pad set in a surface at plasma potential has a field that falls off faster than a sphere's, so it gathers fewer electrons and needs a somewhat higher voltage. For such a pad, with the substrate also held at plasma potential, cold electrons limit the charging to roughly a volt. The climb to the tunnelling clamp belongs to the wide film with the planar flux limit.

**Recommendation**

The claim should be revised. Equal densities justify neglecting the beam's large space-charge field. To claim that the wafer does not charge, the author must give the electron velocity distribution, the secondary yield, and the potential of the plasma relative to the substrate, and then show that the currents balance at zero oxide voltage.
